# Stretched H₂ and the spin of a broken-symmetry determinant: a program that tests the result

```python
"""Broken-symmetry spin contamination of stretched minimal-basis H2.

Result under test: the lowest real unrestricted determinant (one up, one down)
has orbital overlap eta = min(1, A/B) and <S^2> = 1 - eta^2, which tends to 1
for separated atoms.  a, b: atomic functions; S: their overlap; g, u: even and
odd orbitals; J, K: Coulomb and exchange integrals;
A = h_u - h_g + (J_uu - J_gg)/2;  B = 2(K + D);  D = (gg-uu|gg-uu)/4.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from pyscf import gto, scf
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10


def molecule(distance):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance / BOHR)]],
                 unit="Bohr", basis="sto-3g", verbose=0)


def model(distance):
    """Integrals and derived formulas at a distance in angstrom."""
    mol = molecule(distance)
    s = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e").reshape(2, 2, 2, 2)
    S = s[0, 1]
    p, m = 1 / np.sqrt(2 * (1 + S)), 1 / np.sqrt(2 * (1 - S))
    C = np.array([[p, m], [p, -m]])
    hm = C.T @ h @ C
    em = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C)
    hg, hu = hm[0, 0], hm[1, 1]
    Jgg, Juu, Jgu = em[0, 0, 0, 0], em[1, 1, 1, 1], em[0, 0, 1, 1]
    K = em[0, 1, 0, 1]
    D = (Jgg + Juu - 2 * Jgu) / 4
    A = hu - hg + (Juu - Jgg) / 2
    B = 2 * (K + D)
    eta = min(1.0, A / B)
    rep = BOHR / distance
    e0 = hg + hu + (Jgg + Juu) / 4 + Jgu / 2 - K + rep
    ebs = e0 - A * eta + B * eta**2 / 2
    et = hg + hu + Jgu - K + rep
    wt = (1 - eta**2) / 2
    return dict(S=S, s=s, h=h, eri=eri, C=C, hm=hm, em=em, hg=hg, hu=hu,
                Jgg=Jgg, Juu=Juu, Jgu=Jgu, K=K, D=D, A=A, B=B, eta=eta,
                s2=1 - eta**2, rep=rep, ebs=ebs, et=et, wt=wt,
                erhf=2 * hg + Jgg + rep,
                eproj=(ebs - wt * et) / (1 - wt),
                pop=np.sqrt((1 - eta**2) / (1 - S**2)))


def global_uhf(h, eri, C):
    """Search both orbital angles; return energy and up/down overlap."""
    def density(t):
        c = C @ np.array([np.cos(t), np.sin(t)])
        return np.outer(c, c)

    def energy(x):
        pa, pb = density(x[0]), density(x[1])
        return np.sum((pa + pb) * h) + np.einsum("pq,pqrs,rs", pa, eri, pb)

    angles = np.linspace(-np.pi / 2, np.pi / 2, 81)
    P = np.array([density(t) for t in angles])
    one = np.einsum("ipq,pq->i", P, h)
    coul = np.einsum("ipq,pqrs->irs", P, eri)
    grid = one[:, None] + one[None, :] + np.einsum("irs,jrs->ij", coul, P)
    i, j = np.unravel_index(np.argmin(grid), grid.shape)
    best = minimize(energy, [angles[i], angles[j]], method="BFGS",
                    options={"gtol": 1e-7})
    return best.fun, np.cos(best.x[0] - best.x[1])


# Explicit two-electron space: (orbital x spin) for each electron
I2, I4, I16 = np.eye(2), np.eye(4), np.eye(16)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
spin_sq = np.zeros((16, 16), complex)
for sig in pauli:
    one_spin = np.kron(I2, sig / 2)
    total = np.kron(one_spin, I4) + np.kron(I4, one_spin)
    spin_sq += total @ total
spin_sq = spin_sq.real
swap = I16.reshape(4, 4, 4, 4).transpose(1, 0, 2, 3).reshape(16, 16)


def two_electron_h(q):
    h1 = np.kron(q["hm"], I2)
    v = np.einsum("pqru,st,vw->psrvqtuw", q["em"], I2, I2).reshape(16, 16)
    return np.kron(h1, I4) + np.kron(I4, h1) + v + q["rep"] * I16


def full_ci(q):
    # The shift removes states that are symmetric under particle exchange
    return np.linalg.eigvalsh(two_electron_h(q) + 50 * (I16 + swap))[0]


# Coulson-Fischer distance, and the global search on both sides of it
r_cf = brentq(lambda r: model(r)["A"] - model(r)["B"], 0.8, 2.0, xtol=1e-10)
for r in (0.74, r_cf - 0.05, r_cf + 0.05, 2.0, 4.0):
    q = model(r)
    e, ov = global_uhf(q["h"], q["eri"], q["C"])
    assert abs(e + q["rep"] - q["ebs"]) < 1e-8
    assert abs(1 - ov**2 - q["s2"]) < 1e-4
    assert (1 - ov**2 > 0.01) == (r > r_cf)

# Conditions on the integrals and monotonic growth of <S^2>
scan = [model(r) for r in np.linspace(0.5, 6.0, 45)]
assert all(q["K"] > q["D"] > 0 and q["A"] > 0 for q in scan)
assert np.all(np.diff([q["s2"] for q in scan]) >= 0)

# Self-consistent field from a guess with opposite spins on the two atoms
for r in (1.5, 2.0, 3.0, 4.0):
    q = model(r)
    mf = scf.UHF(molecule(r))
    mf.conv_tol = 1e-13
    mf.max_cycle = 200
    mf.kernel(np.array([np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]))
    assert mf.converged
    assert abs(mf.e_tot - q["ebs"]) < 1e-8
    assert abs(mf.spin_square()[0] - q["s2"]) < 1e-5
    dm = mf.make_rdm1()
    assert abs(((dm[0] - dm[1]) @ q["s"])[0, 0] - q["pop"]) < 1e-5

# Instability measure from restricted orbital energies
for r in (1.0, 2.0):
    q = model(r)
    mf = scf.RHF(molecule(r))
    mf.conv_tol = 1e-13
    mf.kernel()
    gap = mf.mo_energy[1] - mf.mo_energy[0]
    assert abs(mf.e_tot - q["erhf"]) < 1e-8
    assert abs(gap - q["Jgu"] - q["K"] - q["A"] + q["B"]) < 1e-6

# Spin content and projected energy from explicit operators
for r in (0.74, 1.5, 2.0, 4.0):
    q = model(r)
    th = np.arccos(q["eta"]) / 2
    up = np.kron([np.cos(th), np.sin(th)], [1, 0])
    dn = np.kron([np.cos(th), -np.sin(th)], [0, 1])
    psi = (np.kron(up, dn) - np.kron(dn, up)) / np.sqrt(2)
    H = two_electron_h(q)
    assert abs(psi @ spin_sq @ psi - q["s2"]) < 1e-10
    assert abs(psi @ H @ psi - q["ebs"]) < 1e-10
    singlet = psi - spin_sq @ psi / 2
    weight = singlet @ singlet
    assert abs(weight - (1 - q["wt"])) < 1e-10
    assert abs(singlet @ H @ singlet / weight - q["eproj"]) < 1e-10
    assert full_ci(q) <= q["eproj"] + 1e-10
    assert q["eproj"] <= q["ebs"] + 1e-10


def leading_overlap(q):
    U, V = q["eri"][0, 0, 0, 0], q["eri"][0, 0, 1, 1]
    L = q["eri"][0, 0, 0, 1]
    haa, hab, S = q["h"][0, 0], q["h"][0, 1], q["S"]
    return (2 * (S * haa - hab) + S * (U + V) - 2 * L) / (U - V)


# Large-distance law, its Gaussian decay, and the atomic energy limits
q3, q4 = model(3.0), model(4.0)
err3 = abs(leading_overlap(q3) / q3["eta"] - 1)
err4 = abs(leading_overlap(q4) / q4["eta"] - 1)
assert err3 < 0.02 and err4 < err3
alpha_min = molecule(1.0).bas_exp(0).min()
x1, x2 = 15.0, 17.0
slope = -np.log(model(x2 * BOHR)["S"] / model(x1 * BOHR)["S"]) / (x2**2 - x1**2)
assert abs(slope - alpha_min / 2) < 1e-3
atom = gto.M(atom="H 0 0 0", basis="sto-3g", spin=1, verbose=0)
e_atom = (atom.intor("int1e_kin") + atom.intor("int1e_nuc"))[0, 0]
far = model(8.0)
U_atom = far["eri"][0, 0, 0, 0]
assert 1 - far["s2"] < 1e-6
assert abs(far["B"] - (U_atom - far["rep"])) < 1e-5
for key in ("ebs", "et", "eproj"):
    assert abs(far[key] - 2 * e_atom) < 1e-5
assert abs(full_ci(far) - 2 * e_atom) < 1e-5
assert abs(far["erhf"] - 2 * e_atom - U_atom / 2 + far["rep"] / 2) < 1e-4


def opposed_spin_square(sm):
    """<S^2> for a maximal fragment spin sm opposed to a spin one-half."""
    mz = np.arange(sm, -sm - 1, -1)
    raising = np.diag(np.sqrt(sm * (sm + 1) - mz[1:] * (mz[1:] + 1)), 1)
    big = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(mz)]
    n = len(mz)
    s2 = sum(np.linalg.matrix_power(
        np.kron(x, I2) + np.kron(np.eye(n), y / 2), 2)
        for x, y in zip(big, pauli))
    state = np.kron(np.eye(n)[0], [0, 1])
    return (state @ s2 @ state).real


fragment_values = []
for sm in (0.5, 1.0, 1.5, 2.0):
    value = opposed_spin_square(sm)
    assert abs(value - (sm**2 + 0.75)) < 1e-12
    fragment_values.append((sm, value, value - (sm - 0.5) * (sm + 0.5)))

# Polar two-site model with weak hopping, energies in eV
site_U, hopping = 10.0, 0.1
site_eri = np.zeros((2, 2, 2, 2))
site_eri[0, 0, 0, 0] = site_eri[1, 1, 1, 1] = site_U
polar = []
for delta in (5.0, 15.0):
    hs = np.array([[delta, -hopping], [-hopping, 0.0]])
    energy, overlap = global_uhf(hs, site_eri, I2)
    polar.append((delta, 1 - overlap**2, energy))
assert polar[0][1] > 0.99 and polar[1][1] < 1e-3

# Worked example
q = model(2.0)
print("H2, STO-3G; all energies in eV, distances in angstrom")
print(f"One-atom energy = {e_atom*EV:.4f} eV; U = {U_atom*EV:.4f} eV")
print(f"Coulson-Fischer distance = {r_cf:.4f} angstrom")
print("Integrals at R = 2.0 angstrom:")
print(f"  S = {q['S']:.5f} (no unit)")
for name, value in (("h_aa", q["h"][0, 0]), ("h_ab", q["h"][0, 1]),
                    ("V=(aa|bb)", q["eri"][0, 0, 1, 1]),
                    ("L=(aa|ab)", q["eri"][0, 0, 0, 1]),
                    ("X=(ab|ab)", q["eri"][0, 1, 0, 1])):
    print(f"  {name} = {value*EV:.4f} eV")
for name in ("hg", "hu", "Jgg", "Juu", "Jgu", "K", "D", "A", "B"):
    print(f"  {name} = {q[name]*EV:.4f} eV")
print(f"  theta = {np.degrees(np.arccos(q['eta'])/2):.3f} degrees")
print(f"  triplet weight = {q['wt']:.5f} (no unit)")
distances = (0.74, 1.0, 1.5, 2.0, 3.0, 4.0, 6.0)
rows = [(r, model(r)) for r in distances]
print("R/angstrom  A/eV  B/eV  eta  <S^2>  spin population")
for r, q in rows:
    print(f"{r:5.2f} {q['A']*EV:10.5f} {q['B']*EV:9.4f} {q['eta']:.3e}"
          f" {q['s2']:.7f} {q['pop']:.5f}")
print("Energies minus two atoms, eV: R/angstrom RHF BS projected FCI triplet")
for r, q in rows:
    values = (q["erhf"], q["ebs"], q["eproj"], full_ci(q), q["et"])
    print(f"{r:5.2f} " + " ".join(f"{(v-2*e_atom)*EV:9.4f}" for v in values))
print(f"Leading-law relative error: 3 angstrom {err3:.2e}, 4 angstrom {err4:.2e}")
print(f"Restricted error at infinite R, U/2 = {U_atom*EV/2:.4f} eV")
print("Fragment spin, opposed-pair <S^2>, excess over low-spin value")
for sm, value, excess in fragment_values:
    print(f"  {sm:.1f} {value:.4f} {excess:.4f}")
print(f"Polar model: U = {site_U:.1f} eV, hopping = {hopping:.1f} eV")
for delta, value, energy in polar:
    print(f"  offset {delta:.1f} eV: <S^2> = {value:.5f}, E = {energy:.4f} eV")
print("OK")
```

It prints:

```
H2, STO-3G; all energies in eV, distances in angstrom
One-atom energy = -12.6963 eV; U = 21.0781 eV
Coulson-Fischer distance = 1.1534 angstrom
Integrals at R = 2.0 angstrom:
  S = 0.11922 (no unit)
  h_aa = -19.8935 eV
  h_ab = -3.8289 eV
  V=(aa|bb) = 7.1755 eV
  L=(aa|ab) = 1.5197 eV
  X=(ab|ab) = 0.1994 eV
  hg = -21.1955 eV
  hu = -18.2389 eV
  Jgg = 13.8632 eV
  Juu = 14.5490 eV
  Jgu = 14.1282 eV
  K = 7.0515 eV
  D = 0.0389 eV
  A = 3.2995 eV
  B = 14.1809 eV
  theta = 38.273 degrees
  triplet weight = 0.47293 (no unit)
R/angstrom  A/eV  B/eV  eta  <S^2>  spin population
 0.74   21.48852   10.4740 1.000e+00 0.0000000 0.00000
 1.00   14.55965   11.2005 1.000e+00 0.0000000 0.00000
 1.50    7.02605   12.7200 5.524e-01 0.6948936 0.86252
 2.00    3.29954   14.1809 2.327e-01 0.9458624 0.97954
 3.00    0.61145   16.2879 3.754e-02 0.9985907 0.99946
 4.00    0.07805   17.4783 4.466e-03 0.9999801 0.99999
 6.00    0.00034   18.6782 1.835e-05 1.0000000 1.00000
Energies minus two atoms, eV: R/angstrom RHF BS projected FCI triplet
 0.74   -4.9959   -4.9959   -4.9959   -5.5544   10.9496
 1.00   -3.6176   -3.6176   -3.6176   -4.5711    5.0965
 1.50    0.6065   -0.6679   -1.6403   -1.7683    1.1586
 2.00    4.0646   -0.1102   -0.4197   -0.4212    0.2347
 3.00    7.5407   -0.0033   -0.0127   -0.0127    0.0062
 4.00    8.6612   -0.0001   -0.0002   -0.0002    0.0001
 6.00    9.3387   -0.0000   -0.0000   -0.0000    0.0000
Leading-law relative error: 3 angstrom 1.26e-04, 4 angstrom 2.14e-06
Restricted error at infinite R, U/2 = 10.5391 eV
Fragment spin, opposed-pair <S^2>, excess over low-spin value
  0.5 1.0000 1.0000
  1.0 1.7500 1.0000
  1.5 3.0000 1.0000
  2.0 4.7500 1.0000
Polar model: U = 10.0 eV, hopping = 0.1 eV
  offset 5.0 eV: <S^2> = 0.99929, E = 4.9973 eV
  offset 15.0 eV: <S^2> = 0.00000, E = 9.9960 eV
OK
```
